Uniaxial Index Change of a Zincblende Crystal in a [111] Field

**What the scalar model gets wrong**

Suppose a modulator simulation represents a biased (111) GaAs layer by a single index change, the same for every polarization. For plane waves in the layer, it then predicts no field-induced phase difference between the two polarizations. If the single number is the change for light polarized along the field, the phase shift of the other polarization comes out with the wrong sign and twice the right size. The layer needs a tensor with two different entries. If the crystal is entirely free to strain or entirely clamped, one material coefficient fixes both.

Let n be the index of the unbiased crystal, r41 its linear electro-optic coefficient and E a uniform field along [111]. Write n_par for the index of light polarized along the field and n_perp for light polarized across it. To first order in E,

Δn_par = −n³ r41 E/√3

Δn_perp = +n³ r41 E/(2√3).

The labels refer to polarization, not to the direction of travel. Light travelling along [111] is polarized across the field and sees n_perp for both of its polarizations.

The crystal is taken as transparent, nonmagnetic and free of mobile carriers, and the field as slow compared with the light. The crystal is also taken as either entirely free to strain or entirely clamped.

**The electro-optic tensor**

The natural quantity is the impermeability η, the inverse of the relative permittivity tensor ε at the optical frequency. Without a field, η = I/n², where I is the unit matrix. The linear electro-optic effect is defined by

Δη_ij = Σ_k r_ijk E_k, with r_ijk = r_jik.

The indices 1, 2, 3 refer to the cube axes. Crystal symmetry removes most of the components.

A half-turn about axis 3 reverses axes 1 and 2. It multiplies r_ijk by −1 for each index equal to 1 or 2. The crystal is unchanged by this turn, so a nonzero component must contain an even number of such indices. Let N1, N2, N3 count how often each index occurs. The three half-turns require N1 + N2, N2 + N3 and N1 + N3 to be even, so the three counts are all even or all odd. Their sum is 3, which is odd, so each count is 1. The surviving components have three different indices.

The crystal also has mirror planes that exchange two cube axes. They make all six surviving components equal; their common value is r41. Therefore

Δη = r41 ×
[ 0, E3, E2 ]
[ E3, 0, E1 ]
[ E2, E1, 0 ].

In contracted notation the pairs 23, 13 and 12 are numbered 4, 5 and 6, and r41 = r52 = r63. No factor of 2 enters the off-diagonal elements.

Two consequences matter in practice. First, inversion would multiply each r_ijk by (−1)³ = −1 and force it to vanish, so unstrained bulk silicon has no linear effect of this kind. Second, a quarter-turn of the axis labels about a cube axis reverses the sign of r41, because it is not a symmetry of zincblende. Here the axes are chosen so that r41 > 0, and E is positive when it points along [111]. On a real wafer the crystal polarity must be known before a sign is assigned.

The field also strains the crystal piezoelectrically, and strain changes η. If the crystal is entirely free or entirely clamped, the combined response has the same symmetry and only the value of r41 differs. A layer held in its plane by a thick substrate is an intermediate case. For a [111] field the threefold axis survives, so the layer stays uniaxial, but its volume can change and the ratio derived below can shift. That shift is not calculated here, but in GaAs it can amount to tens of per cent. For such a layer the ratio −2 is a guide and not a precise prediction.

**The field along [111]**

For this direction E1 = E2 = E3 = E/√3. Define

s = r41 E/√3.

Every off-diagonal element of Δη equals s and every diagonal element is zero, so

Δη = s(J − I),

where J is the matrix whose elements are all 1. Acting on a vector, J replaces each component by the sum of the components.

For the vector (1,1,1) that sum is 3, so J(1,1,1) = 3(1,1,1) and

Δη (1,1,1) = s(3 − 1)(1,1,1) = 2s (1,1,1).

For a vector perpendicular to (1,1,1) the sum is zero, so J gives zero and

Δη v = −s v.

This holds throughout the perpendicular plane. The principal values of η are therefore

η_par = 1/n² + 2s

η_perp = 1/n² − s, twice.

Two equal principal values and one different value define a uniaxial crystal, and the optic axis is the field direction.

The pattern can be read without the matrix. A threefold rotation about [111] leaves both crystal and field unchanged, which makes the two perpendicular values equal. The diagonal of Δη is zero, so its trace is zero, and the change along the axis must cancel twice the change across it.

**From impermeability to index**

Along a principal axis η = 1/n'², where n' is the new index. If η changes by δ,

n' = (1/n² + δ)^(−1/2) = n(1 + n²δ)^(−1/2).

Expanding for small n²δ gives

n' − n = −n³δ/2 + 3n⁵δ²/8 + …

With δ = 2s along the field and δ = −s across it,

Δn_par = −n³s + (3/2)n⁵s² + …

Δn_perp = +n³s/2 + (3/8)n⁵s² + …

The leading terms are the stated result. Dividing the two lines shows how well the ratio holds:

Δn_par/Δn_perp = −2 [1 − (3/2)n²s]/[1 + (3/4)n²s] ≈ −2[1 − (9/4)n²s].

For the one-coefficient tensor used here, which describes an entirely free or entirely clamped crystal, the ratio −2 is thus exact for the impermeability and a leading-order statement for the index.

A solver that takes permittivity needs one more conversion. Since ε = 1/η on a principal axis, Δε = −n⁴δ to first order. With the third axis along the field,

Δε = diag(+n⁴s, +n⁴s, −2n⁴s).

In the cube axes the same tensor has zero diagonal elements, and each off-diagonal element is −n⁴s.

**What a travelling wave sees**

Let a plane wave travel along the unit vector u with index n', and let e be its optical electric field. Its wave vector is k = (ω n'/c)u. Maxwell's equations give k × (k × e) = −(ω²/c²) ε e. Since u × (u × e) = u(u·e) − e, this becomes

n'² P e = ε e, with P = I − u uᵀ.

P removes the component along u. In terms of the displacement d = ε e, for which e = η d, the equation reads

P η d = d/n'².

The left side has no component along u, so d is perpendicular to u. The two values of 1/n'² are therefore the eigenvalues of η restricted to the plane across the direction of travel.

For travel along [111], that plane contains the two equal values. Both polarizations have index n_perp, and the field produces no birefringence.

For travel at angle θ to [111], one polarization is perpendicular to both u and the axis and keeps n_perp. The other lies in the plane of u and the axis. Its unit vector has component −sin θ along the axis and cos θ across it, so

1/n_e(θ)² = cos²θ/n_perp² + sin²θ/n_par².

For travel across the field, θ = 90° and n_e = n_par. The birefringence then has its full value,

n_perp − n_par = n³ r41 E [1/(2√3) + 1/√3] = (√3/2) n³ r41 E.

Reversing E reverses this sign: the index along the axis changes from the smaller to the larger.

**Other field directions**

The uniaxial result should not be carried over to a different wafer cut. For a general field let L be an eigenvalue of Δη/r41. Expanding the determinant gives

f(L) = L³ − E²L − 2E1E2E3 = 0, with E² = E1² + E2² + E3².

A uniaxial crystal needs a repeated root, where f and its derivative both vanish. The derivative 3L² − E² vanishes at L = ±|E|/√3. At these points L³ − E²L = ∓2|E|³/(3√3), so f = 0 requires

|E1E2E3| = |E|³/(3√3).

The product of three non-negative numbers with a fixed sum is largest when they are equal. Applied to E1², E2² and E3², this gives E1²E2²E3² ≤ E⁶/27, with equality only for |E1| = |E2| = |E3|. In the linear effect, a nonzero field therefore makes the crystal uniaxial only along a body diagonal. The sign of E1E2E3 decides whether the index along the axis falls or rises.

A field along [001] is a useful contrast. The equation becomes L³ − E²L = 0, with roots −E, 0 and +E: three different values, hence a biaxial crystal. The zero belongs to polarization along the field. Light travelling across this field has one polarization along [001], with no index change, and one in the (001) plane, with a first-order change of at most n³r41E/2 in size. To this order its birefringence is therefore at most n³r41E/2. At the same field strength, and again for travel across the field, the [111] arrangement gives √3 times this maximum. It is not the largest possible: a field along [110], with light travelling along [1-10], gives n³r41E.

**Half-wave length**

Over a length L the two polarizations acquire a phase difference 2πL(n_perp − n_par)/λ, where λ is the vacuum wavelength. Setting the field-induced part equal to π gives, for E > 0,

L_π = λ/[2(n_perp − n_par)] = λ/(√3 n³ r41 E).

If a voltage V falls uniformly across a thickness d, then E = V/d and

V L_π = λd/(√3 n³ r41).

This assumes that all the light lies within the biased layer.

**Worked example: a (111) GaAs layer**

Take rough typical values for GaAs: n = 3.40 and r41 = 1.40 pm/V. The example uses the one-coefficient tensor; for a layer held in its plane by a thick substrate, the index changes and lengths below would shift because of the strain described above. Light of wavelength 1550 nm travels along [1-10], which is perpendicular to [111]. An undoped layer 1.0 μm thick carries 0.10 MV/cm, or 10 V/μm, so the total voltage across it is 10 V. In a p-i-n junction the built-in voltage supplies part of this, and that part of the phase shift is already present at zero bias. More digits are kept below than the inputs deserve, so that the arithmetic can be followed.

s = (1.40×10⁻¹² m/V)(1.0×10⁷ V/m)/1.732 = 8.083×10⁻⁶

n³ = 39.304

Δn_par = −39.304 × 8.083×10⁻⁶ = −3.177×10⁻⁴

Δn_perp = +1.588×10⁻⁴

n_perp − n_par = 4.765×10⁻⁴

L_π = 1550 nm/(2 × 4.765×10⁻⁴) = 1.63 mm

V L_π = 10 V × 1.63 mm ≈ 16 V mm.

Solving the plane-wave equation numerically with the full tensor gives −3.1765×10⁻⁴ and +1.5886×10⁻⁴, a ratio of −1.99958. The departure from −2 is 2.1×10⁻⁴ in relative terms, as the correction (9/4)n²s predicts. For the one-coefficient tensor, the first-order expansion is therefore ample at this field.

A phase modulator that uses one polarization needs a greater length, because it uses one index change and not their difference. The sizes of n_perp − n_par, Δn_par and Δn_perp are in the ratio 3:2:1. The length for a phase shift of π is thus 1.5 × 1.63 = 2.4 mm for polarization along the field and 3 × 1.63 = 4.9 mm for polarization across it.

**Quadratic effects**

Terms in E² need not have zero trace, so they can spoil the ratio −2. One such term comes from the Franz-Keldysh effect, the change of band-edge absorption in a field. Its size can be estimated with parabolic bands and no excitons.

For photon energy W above the gap W_g, each hole band contributes an imaginary permittivity A√(W − W_g)/W². The golden rule, with squared momentum element m W_P/6, gives

A = [e²ħ²W_P/(12π ε0 m)] (2μ/ħ²)^(3/2).

Here m is the free-electron mass, μ the reduced electron-hole mass, W_P the Kane energy and e the elementary charge.

In the field, relative motion along E is described by an Airy function Ai with energy scale θ_F, where θ_F³ = (eEħ)²/(2μ). Absorption depends on the squared function at zero separation, summed over the energies of transverse motion. Because Ai'' = y Ai, the derivative of y Ai² − Ai'² is Ai². The sum is therefore Ai'²(y) − y Ai²(y), with y = (W_g − W)/θ_F. The field thus replaces

√(W − W_g) by π√θ_F [Ai'²(y) − y Ai²(y)],

where the factor π restores the square root far above the gap. The change of the real permittivity follows from the Kramers-Kronig integral

Δε(W) = (2/π) ∫ W' Δε_imag(W')/(W'² − W²) dW',

and the index change is Δε/(2n).

The rough inputs are a gap of 1.42 eV, a Kane energy of 25 eV, an electron mass of 0.067 m and hole masses of 0.50 m and 0.08 m. At the photon energy of 0.80 eV the two hole bands together give +3.8×10⁻⁶, which is 2.4 % of Δn_perp. If this is added equally to both polarizations, the ratio becomes

(−3.177 + 0.038)/(1.589 + 0.038) = −1.93.

In this example the quadratic term disturbs the ratio far more than the expansion of the square root does. It depends on E², so it keeps its sign when the field is reversed, whereas the leading linear changes reverse. In this isotropic estimate it cancels from the birefringence. Real valence bands respond differently to the two polarizations, so some of it may remain. The estimate covers only the band-edge term of a simple model. With the field reversed, this estimate moves the ratio the other way, to −2.07. The full quadratic effect may be five to ten times larger. A quadratic coefficient R of (1 to 2)×10⁻²⁰ m²/V² in size, the rough order reported for GaAs near this wavelength, gives n³RE²/2 = (2 to 4)×10⁻⁵, or 12 to 25 % of Δn_perp; added equally to both polarizations, it would move the ratio to between −1.7 and −1.4. The value −1.93 is therefore an illustration and not a prediction. Closer to the band gap the estimate must be repeated.

**Misaligned field**

Let the field tilt from [111] by a small angle α towards a perpendicular unit vector. Take t = (1,−1,0)/√2 and v = (1,1,−2)/√6 as axes of the perpendicular plane. A unit field along t gives Δη/r41 the elements −1/√2 at position 13 and +1/√2 at position 23. Within the plane its tt and vv elements are zero, and its tv element is 2/√6 = √(2/3). A unit field along v gives tt and vv elements +√(2/3) and −√(2/3), with no tv element. For a tilt towards t cos φ + v sin φ, the eigenvalues of the combined block are ±√(2/3), whatever φ is.

To first order in α, the two formerly equal indices therefore separate by

(n³/2) × 2√(2/3) r41 E α = √(2/3) n³ r41 E α.

Divided by the birefringence this is (2√2/3)α, or 0.94α with α in radians. A tilt of 1° gives a splitting of 7.8×10⁻⁶, which is 1.6 % of the birefringence. The crystal is then slightly biaxial, and light travelling along [111] is no longer free of birefringence.

**Comparison with a real device**

The values of n and r41 are rough figures for GaAs, and the field is a quarter of a rough breakdown field of 0.4 MV/cm. Besides the strain condition, a real waveguide breaks the assumption that the light is a plane wave inside the biased layer.

A guide separates the polarizations even at zero bias. Consider a slab of index n between claddings of index n_c = 3.30. The lowest mode varies as cos(κx) inside and decays as exp(−γ|x|) outside. Matching at the faces gives

κ tan(κd/2) = g γ,

where κ² = k0²(n² − N²), γ² = k0²(N² − n_c²), k0 = 2π/λ and N is the mode index. For the TE mode, polarized in the layer, g = 1. For the TM mode, g = n²/n_c², because the slope of its magnetic field divided by the squared index is continuous. For the 1.0 μm layer the TE index exceeds the TM index by 1.12×10⁻³, or 2.36 times the field birefringence. Over 1.63 mm this is a fixed phase difference of 2.36π. L_π describes the change made by the whole field in the layer, including any built-in part; the total phase at the output must include this offset.

Light in the claddings, where the field may be absent, also weakens the modulation. If the effective overlap with the field is Γ for both polarizations, L_π grows by 1/Γ; an overlap of one half would double it to 3.3 mm. This slab confines the light better: with the field only in the core, the lowest TE and TM mode indices change by about 0.87 Δn_perp and 0.84 Δn_par, which gives L_π ≈ 1.9 mm. The slab also guides a second mode of each polarization, since (k0 d/2)√(n² − n_c²) = 1.66 exceeds π/2; the figures here refer to the lowest modes.

Temperature matters for absolute phase. With a rough index drift of 2×10⁻⁴ per kelvin, warming by 0.8 K matches Δn_perp. In an unstrained cubic crystal the drift is equal for both polarizations, so it cancels from the bulk birefringence but not from the phase of a single polarization. Where the slowly varying phase of a single polarization must be held fixed, the device therefore needs temperature control or a reference arm that warms equally.

The numerical output below lists the inputs and the computed values.

Computed results

```
INPUTS (rough GaAs values)
wavelength = 1550 nm
index n = 3.40
r41 = 1.40 pm/V
field E = 0.10 MV/cm = 10.0 V/um
layer thickness = 1.0 um
MAIN RESULTS
s = r41 E/sqrt(3) = 8.0829e-06
eigenvalues of eta change, in s: -1.0000, -1.0000, 2.0000
n^3 = 39.304
dn_par, formula = -3.1769e-04
dn_par, Maxwell = -3.1765e-04
dn_perp, formula = 1.5885e-04
dn_perp, Maxwell = 1.5886e-04
ratio dn_par/dn_perp, Maxwell = -1.99958
n_perp - n_par, formula = 4.7654e-04
n_perp - n_par, Maxwell = 4.7650e-04
index split, light along [111] = 0e+00
drive voltage = 10.0 V
half-wave length = 1.626 mm
voltage times length = 16.26 V mm
field on [001], eta change in r41 E: -1.000, 0.000, 1.000
NEGLECTED EFFECTS
relative second-order change of ratio = -2.10e-04
band gap = 1.42 eV (rough)
photon energy = 0.800 eV
Kane energy = 25 eV (rough)
electron mass = 0.067 m_e (rough)
heavy, light hole mass = 0.50, 0.08 m_e (rough)
Franz-Keldysh index change = 3.81e-06
its size against dn_perp = 2.4 %
ratio with it included = -1.929
1 degree tilt: split across axis = 7.84e-06
that split / birefringence = 1.65 %
slab cladding index = 3.30
static slab TE-TM split = 1.12e-03
slab split / field birefringence = 2.36
dn/dT = 2.0e-04 per K (rough)
warming that equals dn_perp = 0.79 K
breakdown field = 0.4 MV/cm (rough)
breakdown field / E = 4.0
```
